# Spin weights of $C_{2v}$ asymmetric tops: margin comments

A rotational level $J_{K_aK_c}$ of a $C_{2v}$ molecule combines with either $n(n+1)/2$ or $n(n-1)/2$ spin states of its off-axis nuclei, where $n$ is the number of spin states on one side of the twofold axis. The comments below derive these numbers and the rule that assigns them to the levels.

### 1. At "a $C_{2v}$ molecule": the premises

1. The molecule is isolated and free of external fields, and its Hamiltonian contains no nuclear spin operator. The hyperfine components of a level then coincide. The **spin weight** $g$ is the number of allowed nuclear spin states for each rotational state; it does not include the $2J+1$ orientations in space.
2. The equilibrium structure has the point group $C_{2v}$, with different isotopes counted as different nuclei. The vibrations stay near this structure. Two labellings of the nuclei that no rotation turns into each other are called different versions, and their wave functions do not overlap.
3. The wave function is a product $\Psi=\psi_{ve}\,\psi_r\,\psi_{ns}$ of a vibronic, a rotational and a nuclear spin factor. The electronic state is a singlet, and $\psi_{ve}$ belongs to one of the species $A_1$, $A_2$, $B_1$, $B_2$.
4. The rotation is that of a rigid top, $H=AJ_a^2+BJ_b^2+CJ_c^2$, with $A>B>C$. Angular momenta are in units of $\hbar$. The constants are energies, $A=\hbar^2/2\mathcal I_a$ and likewise for $B$ and $C$, where $\mathcal I_a<\mathcal I_b<\mathcal I_c$ are the principal moments of inertia.
5. The symmetrisation postulate holds: exchanging the positions and spins of two identical nuclei of spin $I$ multiplies $\Psi$ by $(-1)^{2I}$.

### 2. At "exchange": which permutation is meant

The twofold rotation leaves the nuclei on its axis in place and groups the others into $p$ pairs, with spins $I_1,\dots,I_p$. Let $P$ exchange the two members of every pair simultaneously. Premise 5, applied once for each pair, requires

$$P\Psi=\varepsilon\Psi,\qquad \varepsilon=(-1)^{2I_1+\dots+2I_p}. \tag{1}$$

Thus $\varepsilon=-1$ for an odd number of fermion pairs and $\varepsilon=+1$ for an even number.

With several pairs there are further permutations, such as the exchange of one pair alone, but they add no condition. A permutation that turns the labelled structure into a rotated copy of itself defines a proper rotation of the point group, and the proper rotations of $C_{2v}$ are the identity and $C_2$. Every other permutation therefore leads to a different version. Symmetrising $\Psi$ over all permutations, with the signs of premise 5, gives a sum of copies of $(1+\varepsilon P)\Psi$, one in each version. The copies do not overlap, so the sum vanishes if and only if $(1+\varepsilon P)\Psi$ does. Counting the solutions of (1) in one version counts the allowed states.

### 3. At "exchange equals the $C_2$ rotation": what is rotated

A permutation relabels nuclei and moves no electron. It turns into a rotation because the molecule-fixed axes are defined through the labelled nuclei. Write the laboratory position of nucleus $i$, measured from the nuclear centre of mass, as

$$\mathbf X_i=S\,(\mathbf q_i+\mathbf d_i).$$

Here $\mathbf q_i$ is the equilibrium position and $\mathbf d_i$ the displacement, both in molecule-fixed axes, and the rotation matrix $S$ gives the orientation of these axes. The split is fixed by the Eckart conditions, $\sum_i m_i\mathbf d_i=0$ and $\sum_i m_i\,\mathbf q_i\times\mathbf d_i=0$.

Let $G$ be the matrix of the half turn about the symmetry axis, so that $G^2=1$. Let $i'$ be the partner of nucleus $i$, with $i'=i$ on the axis. Symmetry means $\mathbf q_{i'}=G\mathbf q_i$ and $m_{i'}=m_i$. After the exchange, nucleus $i$ stands at

$$\mathbf X_{i'}=S\,(G\mathbf q_i+\mathbf d_{i'})=(SG)\,(\mathbf q_i+G\mathbf d_{i'}).$$

This has the original form, with orientation $SG$ and displacements $G\mathbf d_{i'}$. The new displacements obey the first Eckart condition by linearity. They obey the second because a proper rotation preserves the vector product:

$$\sum_i m_i\,\mathbf q_i\times G\mathbf d_{i'}=G\sum_i m_i\,\mathbf q_{i'}\times\mathbf d_{i'}=0.$$

An electron with molecule-fixed position $\mathbf r_k$ keeps its laboratory position $S\mathbf r_k=(SG)(G\mathbf r_k)$. The spatial effect of $P$ is therefore

$$S\to SG,\qquad \mathbf d_i\to G\mathbf d_{i'},\qquad \mathbf r_k\to G\mathbf r_k. \tag{2}$$

The first substitution turns the frame by $\pi$ and acts on $\psi_r$. The other two are the point-group operation $C_2$ acting on $\psi_{ve}$; the singlet electron spin function is unchanged by rotations. They give the vibronic character

$$\chi_{ve}=+1\ \text{ for } A_1,A_2,\qquad \chi_{ve}=-1\ \text{ for } B_1,B_2.$$

No reflection occurs in (2), so the weights cannot depend on which mirror plane is used to tell $B_1$ from $B_2$.

For harmonic vibrations, a normal coordinate of species $B_1$ or $B_2$ changes sign under $C_2$, and an oscillator function with $v$ quanta has parity $(-1)^v$. Hence $\chi_{ve}=\chi_e(-1)^{v_B}$, where $\chi_e$ is the electronic character and $v_B$ is the total number of quanta in such modes.

### 4. At "the character of the rotation": three half turns

Identify the molecule-fixed axes $x,y,z$ with $b,c,a$. At fixed $J$ and laboratory projection $M$, take the basis functions $|K\rangle\propto D^{J}_{MK}(S)^*$ with $K=-J,\dots,J$. The Wigner matrices are those of the operator $e^{-i\alpha J_z}e^{-i\beta J_y}e^{-i\gamma J_z}$, with Condon–Shortley phases.

Since $D^J(SG)=D^J(S)\,D^J(G)$, a half turn of the frame acts on $K$ and leaves $J$ and $M$ alone. For a half turn about $z$, the matrix $D^J_{K'K}$ is $(-1)^K\delta_{K'K}$. For one about $y$ it is $(-1)^{J-K}\delta_{K',-K}$. The half turn about $x$ is the product of these two. The three operators are thus

$$R_a|K\rangle=(-1)^K|K\rangle,\qquad R_b|K\rangle=(-1)^J|{-K}\rangle,\qquad R_c|K\rangle=(-1)^{J-K}|{-K}\rangle. \tag{3}$$

They commute, each has the square 1, and

$$R_b=R_aR_c. \tag{4}$$

A half turn preserves one component of the angular momentum and reverses the other two. Since $H$ contains the squares of the components, it commutes with all three half turns, although just one of them belongs to the point group of the molecule.

### 5. At "$K_a$ and $K_c$": why labels that are not conserved fix a sign

The ladder operators $J_b\mp iJ_c$ take $|K\rangle$ to $|K\pm1\rangle$ with the factor $\sqrt{J(J+1)-K(K\pm1)}$. Expressing $J_b$ and $J_c$ through them gives, with $X=J(J+1)$,

$$\begin{aligned}\langle K|H|K\rangle&=\tfrac12(B+C)(X-K^2)+AK^2,\\ \langle K+2|H|K\rangle&=\tfrac14(B-C)\sqrt{[X-K(K+1)]\,[X-(K+1)(K+2)]}.\end{aligned} \tag{5}$$

The matrix is real and symmetric, and its other elements vanish. It mixes different $K$ but preserves whether $K$ is even or odd.

Form the Wang combinations $(|K\rangle+s|{-K}\rangle)/\sqrt2$ for $K>0$ and $s=\pm1$, and count $|0\rangle$ with $s=+1$. By (3) they have $R_a=(-1)^K$ and $R_b=s(-1)^J$. The matrix splits into at most four blocks, one for each pair of these signs, and by (4) each block also has a definite $R_c$.

Now hold $A$ and $C$ fixed and let $B$ run from $C$ to $A$. For $B>C$ each block is tridiagonal with nonzero elements next to the diagonal. The first component of an eigenvector then determines all the others by recursion, so no eigenvalue is repeated within a block. At $B=C$ the block is diagonal with distinct entries. Each level can therefore be followed continuously from one end to the other without crossing another level of its block, and it keeps the three signs of that block. The two ends define the labels:

- At $B=C$, the prolate limit, $H=CX+(A-C)J_a^2$. The state has $J_a^2=K_a^2$ with $K_a\ge0$, and so $R_a=(-1)^{K_a}$.
- At $B=A$, the oblate limit, $H=AX-(A-C)J_c^2$. The state has $J_c^2=K_c^2$ with $K_c\ge0$. Equation (3), with $c$ as the axis of quantisation, gives $R_c=(-1)^{K_c}$.

Both signs hold along the whole path, and (4) supplies the third. The rotational character, the eigenvalue of the half turn about the symmetry axis, is

$$\chi_r=\begin{cases}(-1)^{K_a}, & C_2 \text{ along } a,\\ (-1)^{K_a+K_c}, & C_2 \text{ along } b,\\ (-1)^{K_c}, & C_2 \text{ along } c.\end{cases} \tag{6}$$

### 6. At "$J_{K_aK_c}$": which labels occur

In the prolate limit the energy rises with $K_a$. The state $K_a=0$ has $R_c=(-1)^J$, and each $K_a>0$ supplies one state of each sign of $R_c$. In the oblate limit the energy rises as $K_c$ falls. There $K_c=0$ has $R_a=(-1)^J$, and each $K_c>0$ supplies one state of each sign of $R_a$. The list

$$(K_a,K_c)=(0,J),\ (1,J),\ (1,J-1),\ (2,J-1),\ \dots,\ (J,1),\ (J,0)$$

contains every prolate state once and every oblate state once, with these signs, and in order of energy at both ends. Its entries belonging to one block are therefore in the same order at both ends. Since levels of one block do not cross, this list is the correlation between the limits.

Of its $2J+1$ entries, $J+1$ have $K_a+K_c=J$ and $J$ have $K_a+K_c=J+1$. The sum of $(-1)^{K_a+K_c}$ over the list is $(-1)^J$. This equals the trace of $R_b$ from (3), to which $K=0$ alone contributes.

### 7. At "$n$ spin states per side": the count

Choose one nucleus from each pair and call this set one side. It has

$$n=\prod_{i=1}^{p}(2I_i+1)$$

spin states, whichever member of each pair is chosen. The two sides together have $n^2$ product states $|\mu,\nu\rangle$, and $P$ sends $|\mu,\nu\rangle$ to $|\nu,\mu\rangle$.

The $n$ states with $\mu=\nu$ are symmetric. Each of the $n(n-1)/2$ unordered pairs with $\mu\ne\nu$ gives one symmetric and one antisymmetric combination, $|\mu,\nu\rangle\pm|\nu,\mu\rangle$. The number of spin states with exchange eigenvalue $\sigma=\pm1$ is therefore $n(n+\sigma)/2$. The nuclei on the axis are untouched by $P$ and multiply both numbers by $g_0$, the product of their factors $2I+1$.

The sign $\sigma$ refers to all pairs together. One pair of spin-$\tfrac12$ nuclei has 3 symmetric states and 1 antisymmetric state. Two such pairs have $3\cdot3+1\cdot1=10$ states with $\sigma=+1$ and $3\cdot1+1\cdot3=6$ with $\sigma=-1$, as the formula gives for $n=4$.

### 8. At "the weights": joining the three signs

By (2), (6) and comment 7, the product function obeys $P\Psi=\chi_{ve}\chi_r\sigma\,\Psi$. Condition (1) then selects $\sigma=\varepsilon\chi_{ve}\chi_r$, because each sign is its own inverse. Under premises 1 to 5 the spin weight is

$$\boxed{\,g=g_0\,\frac{n\,(n+\varepsilon\,\chi_{ve}\,\chi_r)}{2}\,} \tag{7}$$

Levels with the larger weight, $g_0n(n+1)/2$, are called **ortho**, and those with the smaller weight, $g_0n(n-1)/2$, are called **para**. For $n>1$ the weights are in the ratio $(n+1):(n-1)$. If all off-axis nuclei are spinless, then $n=1$ and $\varepsilon=+1$, and the levels with $\chi_{ve}\chi_r=-1$ do not exist.

For a single pair, the rule can be restated through the total spin $I_t=0,1,\dots,2I$ of the pair. Interchanging the two spins in a Clebsch–Gordan coefficient gives $\sigma=(-1)^{2I-I_t}$. With $\varepsilon=(-1)^{2I}$ and integer $I_t$, the condition becomes

$$(-1)^{I_t}=\chi_{ve}\,\chi_r. \tag{8}$$

Even total spin thus goes with $\chi_{ve}\chi_r=+1$ for bosons and fermions alike.

The electric dipole operator is a sum of charge times laboratory position, so it is unchanged by the spatial exchange (2). Its matrix elements between states of opposite $\chi_{ve}\chi_r$ therefore vanish. Both levels of an electric dipole line have the same weight, and in a band that reverses $\chi_{ve}$ every line reverses $\chi_r$ as well.

### 9. At "$C_2$ along $b$": the masses and the angle decide

Consider a bent molecule $\mathrm{XY_2}$ with masses $m_X$ and $m_Y$, bond length $\ell$ and bond angle $\theta$. Each Y nucleus is a distance $\ell\sin(\theta/2)$ from the symmetry axis. Along that axis, the mass $2m_Y$ is separated from $m_X$ by $\ell\cos(\theta/2)$, and the two have the reduced mass $2m_Ym_X/(m_X+2m_Y)$. The moments about the symmetry axis and about the perpendicular axis in the molecular plane are

$$\mathcal I_\parallel=2m_Y\ell^2\sin^2\frac\theta2,\qquad \mathcal I_\perp=\frac{2m_Ym_X}{m_X+2m_Y}\,\ell^2\cos^2\frac\theta2. \tag{9}$$

By the perpendicular-axis theorem, the moment about the normal to the plane is their sum, so the normal is $c$. The symmetry axis is $b$ when $\mathcal I_\parallel>\mathcal I_\perp$, that is, when

$$\tan^2\frac\theta2>\frac{m_X}{m_X+2m_Y}. \tag{10}$$

The right side is less than 1. A bent molecule with $\theta\ge\pi/2$ therefore has $C_2$ along $b$ for any masses.

Take as given the nuclear spins $\tfrac12$ for H, 1 for D and 0 for $^{16}\mathrm O$, so that $g_0=1$ for water. Assume an obtuse bond angle and a totally symmetric vibronic ground state, $\chi_{ve}=+1$. Equations (6) to (8) give:

| Molecule | $n$ | $\varepsilon$ | $K_a+K_c$ even | $K_a+K_c$ odd |
|---|---|---|---|---|
| $\mathrm{H_2O}$ | 2 | $-1$ | para, $g=1$, $I_t=0$ | ortho, $g=3$, $I_t=1$ |
| $\mathrm{D_2O}$ | 3 | $+1$ | ortho, $g=6$, $I_t=0,2$ | para, $g=3$, $I_t=1$ |

The 6 of $\mathrm{D_2O}$ consists of one state with $I_t=0$ and five with $I_t=2$. The antisymmetric stretching coordinate is proportional to the difference of the two bond lengths and changes sign under exchange. One quantum in this mode makes $\chi_{ve}=-1$ and interchanges the last two columns.

### 10. At "6:3": a numerical illustration for $\mathrm{D_2O}$

Take a rigid model of $\mathrm{D_2{}^{16}O}$ with $\chi_{ve}=+1$, an assumed bond length of 0.95 Å and an assumed bond angle of 105°. The given masses are 2.014 amu for D and 15.995 amu for O. The energies and populations below are those of this model.

The left side of (10) is 1.70 and the right side is 0.799, so the symmetry axis is $b$. Equation (9) gives $\mathcal I_a$, $\mathcal I_b$ and $\mathcal I_c$ as 1.076, 2.288 and 3.364 amu Å². Divided by $hc_0$, with $c_0$ the speed of light, the constants $A$, $B$ and $C$ are 15.66, 7.37 and 5.01 cm⁻¹.

For $J\le2$, all Wang blocks of (5) but one have a single element. The exception is the block with $J=2$, even $K$ and $s=+1$. With $\Lambda=(A-B)+(A-C)$ it reads

$$\begin{pmatrix}3(B+C)&\sqrt3\,(B-C)\\ \sqrt3\,(B-C)&2(A+B+C)+\Lambda\end{pmatrix}.$$

Its eigenvalues are $2(A+B+C)\pm W$, where $W=\sqrt{\Lambda^2+3(B-C)^2}$.

Let the rotational levels, ortho and para together, be in thermal equilibrium at $T=$ 10 K, where $k_BT/hc_0=$ 6.95 cm⁻¹. By the Boltzmann distribution, the population of a level of energy $E$ relative to that of $0_{00}$ is

$$\frac{N}{N_0}=\frac g6\,(2J+1)\,e^{-E/k_BT}.$$

| Level | $E$ | $E/hc_0$ in cm⁻¹ | $\chi_r$ | $g$ | $N/N_0$ |
|---|---|---|---|---|---|
| $0_{00}$ | $0$ | 0 | $+1$ | 6 | 1 |
| $1_{01}$ | $B+C$ | 12.38 | $-1$ | 3 | 0.253 |
| $1_{11}$ | $A+C$ | 20.68 | $+1$ | 6 | 0.153 |
| $1_{10}$ | $A+B$ | 23.03 | $-1$ | 3 | 0.0546 |
| $2_{02}$ | $2(A+B+C)-W$ | 36.70 | $+1$ | 6 | 0.0255 |
| $2_{12}$ | $A+B+4C$ | 43.08 | $-1$ | 3 | 0.00509 |
| $2_{11}$ | $A+4B+C$ | 50.15 | $+1$ | 6 | 0.00368 |
| $2_{21}$ | $2(A+B+C)+\Lambda$ | 75.04 | $-1$ | 3 | 5.12 × 10⁻⁵ |
| $2_{20}$ | $2(A+B+C)+W$ | 75.47 | $+1$ | 6 | 9.62 × 10⁻⁵ |

The last two levels have the same $J$ and are separated by $\Delta E=W-\Lambda$, which corresponds to 0.435 cm⁻¹, less than a tenth of the thermal energy. Their population ratio is

$$\frac{N(2_{20})}{N(2_{21})}=\frac63\,e^{-\Delta E/k_BT},$$

which equals 1.88. The upper level of the doublet is the more populated one because of its spin weight.

The ratio of the total amounts of the two species involves all levels. Let $Q_\pm$ be the sum of $(2J+1)e^{-E/k_BT}$ over the levels with $\chi_r=\pm1$. Then

$$\frac{N_{\rm ortho}}{N_{\rm para}}=\frac{6\,Q_+}{3\,Q_-}.$$

The tabulated levels contribute $q_+=$ 1.182 to $Q_+$ and $q_-=$ 0.625 to $Q_-$. To bound the rest, note that $A>B$ and that the eigenvalues of $J_c^2$ do not exceed $J^2$. Every level therefore obeys

$$E\ge BJ(J+1)-(B-C)J^2=BJ+CJ^2.$$

There are $2J+1$ levels for each $J$, so the omitted part of either sum is at most

$$\delta=\sum_{J=3}^{\infty}(2J+1)^2\,e^{-(BJ+CJ^2)/k_BT},$$

which is 0.0031. The ortho-to-para ratio lies between $2q_+/(q_-+\delta)$ and $2(q_++\delta)/q_-$, that is, between 3.77 and 3.79. At this temperature it exceeds the ratio 6:3 of the spin weights by the factor $Q_+/Q_-$, which lies between 1.88 and 1.90.